# Choosing Dephasing Time and Replica Number in Parallel-Replica Dynamics: verification in Python

```python
"""Parallel-replica dynamics (ParRep) for an overdamped ion in a tilted double well.

Result under test: N replicas started independently from the quasi-stationary
distribution (QSD) of a well, with credited time N*(k-1)+J (k = first exit step,
J = lowest label leaving at that step), reproduce the geometric escape law of one
trajectory. Short dephasing or copied starts bias that clock in a predictable way.

Symbols: U = BARRIER*((x/A)^2-1)^2 - PUSH*x; D = kT/(mass*friction);
theta = survival probability per step from the QSD; lam = -ln(theta);
gap = ln(theta1/theta2), both per step; rho = amplitude ratio of modes 2 and 1.
Units: nm, ps, eV, K. Random trajectories are compared with kernel quadrature.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eig
from scipy.stats import norm

rng = np.random.default_rng(20240611)

# ---------- model inputs (rough values for an oxygen-ion hop in hafnia) ----------
BARRIER, A = 0.5, 0.15            # eV, nm (half the well separation)
CHARGE, FIELD = 2.0, 3.0          # elementary charges, MV/cm
PUSH = CHARGE * FIELD * 0.1       # eV/nm, since 1 MV/cm = 0.1 V/nm
TEMP, FRICTION = 900.0, 1e14      # K, 1/s
MASS = 16.0 * sc.atomic_mass      # kg
DT = 0.005                        # ps
N = 128                           # replicas
X_MIN = -0.30                     # nm, far up the left wall
K_EV = sc.k / sc.e
KT = K_EV * TEMP


def diffusion(temp):
    """Einstein relation, nm^2/ps."""
    return sc.k * temp / (MASS * FRICTION) * 1e6


D = diffusion(TEMP)


def potential(x, push=PUSH):
    return BARRIER * ((x / A)**2 - 1)**2 - push * x


def force(x):
    return 4 * BARRIER / A**2 * x * (1 - (x / A)**2) + PUSH


def curvature(x):
    return 4 * BARRIER / A**2 * (3 * (x / A)**2 - 1)


def stationary_points(push=PUSH):
    roots = np.roots([-4 * BARRIER / A**4, 0, 4 * BARRIER / A**2, push])
    return [float(v) for v in np.sort(roots.real)]


LEFT, SADDLE, RIGHT = stationary_points()
SIGMA = float(np.sqrt(2 * D * DT))
ENTRY = SADDLE - SIGMA            # a typical point just after entering the well

# ---------- deterministic side: transition kernel of the time-discrete chain ----------


def grid(right_edge, count):
    z, w = np.polynomial.legendre.leggauss(count)
    half = (right_edge - X_MIN) / 2
    return X_MIN + half * (z + 1), half * w


def kernel(start, nodes, weights, dt=DT):
    start = np.atleast_1d(start)
    mean = start + D * dt / KT * force(start)
    return norm.pdf(nodes[None, :], mean[:, None], np.sqrt(2 * D * dt)) * weights


nodes, weights = grid(SADDLE, 160)
K = kernel(nodes, nodes, weights)
values, left_vecs, right_vecs = eig(K, left=True, right=True)
order = np.argsort(-values.real)[:2]
assert np.max(np.abs(values[order].imag)) < 1e-10
theta, theta2 = values[order].real
lam, gap = -np.log(theta), np.log(theta / theta2)
qsd = left_vecs[:, order[0]].real
qsd = qsd / qsd.sum()
entry_row = kernel(ENTRY, nodes, weights)[0]
amplitudes = []
for index in order:
    psi, phi = left_vecs[:, index].real, right_vecs[:, index].real
    phi_entry = entry_row @ phi / values[index].real
    amplitudes.append(phi_entry * psi.sum() / (psi @ phi))
rho = amplitudes[1] / amplitudes[0]
assert rho > 0

# Exit probability and mean overshoot from the QSD, by Gaussian tail integrals
shift = nodes + D * DT / KT * force(nodes) - SADDLE
exit_prob = qsd @ norm.cdf(shift / SIGMA)
overshoot_exact = qsd @ (SIGMA * norm.pdf(shift / SIGMA)
                         + shift * norm.cdf(shift / SIGMA)) / exit_prob
assert abs(exit_prob / (1 - theta) - 1) < 1e-5

# Survival curves for every start node, by repeated application of the kernel
length = int(25 / (16 * lam)) + 1000
survival = np.empty((length + 1, nodes.size))
survival[0] = 1.0
for k in range(length):
    survival[k + 1] = K @ survival[k]
entry_curve = np.concatenate([[1.0], survival[:-1] @ entry_row])


def credited_mean(curve, n_rep):
    """Mean credited time in steps for replicas sharing one survival curve."""
    before, after = curve[:-1], curve[1:]
    q = after / before
    loss = 1 - q
    ok = loss > 1e-12
    terms = np.where(ok, (1 - q**n_rep) / np.where(ok, loss, 1.0), n_rep)
    return np.sum(before**n_rep * terms, axis=0)


def credited_survival(curve, n_rep, m):
    k, j = m // n_rep, m % n_rep
    return curve[k]**(n_rep - j) * curve[k + 1]**j


def dephasing_steps(n_rep, error):
    """Steps after which the first-order relative bias falls to 'error'."""
    return int(np.ceil(np.log(n_rep * rho * gap / (gap + n_rep * lam) / error) / gap))


true_mean = 1 / (1 - theta)
bias_table = []
for n_rep in (16, 128, 1024):
    n_steps = dephasing_steps(n_rep, 0.01)
    exact_bias = credited_mean(entry_curve[n_steps:] / entry_curve[n_steps],
                               n_rep) / true_mean - 1
    eps = -rho * np.exp(-gap * n_steps)
    formula_bias = n_rep * eps * gap / (gap + n_rep * lam)
    assert abs(exact_bias / formula_bias - 1) < 0.10  # higher modes, second order
    rows = int(25 / (n_rep * lam)) + 500
    copy_ratio = qsd @ credited_mean(survival[:rows], n_rep) / true_mean
    assert copy_ratio > 1
    bias_table.append((n_rep, n_steps, exact_bias, formula_bias, copy_ratio))
copy_ratio_N = bias_table[1][4]

n_good = dephasing_steps(N, 0.005)
n_short = dephasing_steps(N, 1.0)
n_corr = dephasing_steps(1, 0.005)
short_curve = entry_curve[n_short:] / entry_curve[n_short]
short_ratio = credited_mean(short_curve, N) / true_mean
none_mean = credited_mean(entry_curve, N)


def chain_switch_time(dt):
    """Mean time (ps) of the discrete chain from left minimum to right minimum."""
    x, w = grid(RIGHT, 300)
    tau = np.linalg.solve(np.eye(x.size) - kernel(x, x, w, dt), np.ones(x.size))
    return dt * (1 + kernel(LEFT, x, w, dt)[0] @ tau)


def continuum_switch_time(temp=TEMP, push=PUSH):
    """Double integral for the mean first-passage time (ps) without time step."""
    left, _, right = stationary_points(push)
    x = np.linspace(X_MIN, right, 40001)
    u = (potential(x, push) - potential(left, push)) / (K_EV * temp)
    inner = cumulative_trapezoid(np.exp(-u), x, initial=0)
    inside = x >= left
    return trapezoid(np.exp(u[inside]) * inner[inside], x[inside]) / diffusion(temp)


switch_exact = chain_switch_time(DT)
switch_half = chain_switch_time(DT / 2)
switch_cont = continuum_switch_time()
assert abs((2 * switch_half - switch_exact) / switch_cont - 1) < 0.02

# ---------- stochastic side: the algorithm itself ----------
GAIN = float(D * DT / KT * 4 * BARRIER / A**2)
DRIFT = float(D * DT / KT * PUSH)


def step(x):
    noise = rng.standard_normal(x.shape, dtype=np.float32)
    return x + GAIN * x * (1 - (x / A)**2) + DRIFT + SIGMA * noise


def dephase(start, count, n_steps):
    """Independent samples from 'start' conditioned on n_steps without exit."""
    kept, total = [], 0
    while total < count:
        x = np.full(count, start, dtype=np.float32)
        for _ in range(n_steps):
            x = step(x)
            x = x[x < SADDLE]
        kept.append(x)
        total += x.size
    return np.concatenate(kept)[:count]


def parallel_stage(x):
    """Rows are independent ParRep stages; returns credited steps and exit points."""
    n_rows, n_rep = x.shape
    credit = np.zeros(n_rows, dtype=np.int64)
    exit_point = np.zeros(n_rows, dtype=np.float32)
    rows, k = np.arange(n_rows), 0
    while rows.size:
        k += 1
        x = step(x)
        out = x >= SADDLE
        hit = out.any(axis=1)
        if hit.any():
            first = out[hit].argmax(axis=1)
            credit[rows[hit]] = n_rep * (k - 1) + first + 1
            exit_point[rows[hit]] = x[hit][np.arange(first.size), first]
            x, rows = x[~hit], rows[~hit]
    return credit, exit_point


def decorrelate(x):
    """Serial run until the target is hit or n_corr steps in a row lie in the well."""
    x = x.copy()
    steps = np.zeros(x.size, dtype=np.int64)
    streak = np.zeros(x.size, dtype=np.int64)
    live = np.arange(x.size)
    while live.size:
        y = step(x[live])
        x[live] = y
        steps[live] += 1
        streak[live] = np.where(y < SADDLE, streak[live] + 1, 0)
        live = live[(y < RIGHT) & (streak[live] < n_corr)]
    return x, steps


def parrep_switch(runs, copy_reference):
    """Full algorithm; returns simulated steps, wall-clock steps, stage count."""
    x = np.full(runs, LEFT, dtype=np.float32)
    clock, wall = np.zeros(runs), np.zeros(runs)
    active, stages = np.arange(runs), 0
    while active.size:
        x, serial = decorrelate(x)
        clock[active] += serial
        wall[active] += serial
        waiting = x < RIGHT
        x, active = x[waiting], active[waiting]
        if active.size == 0:
            break
        stages += active.size
        if copy_reference:
            replicas = np.repeat(x[:, None], N, axis=1)
        else:
            replicas = dephase(LEFT, active.size * N, n_good).reshape(-1, N)
            wall[active] += n_good
        credit, x = parallel_stage(replicas)
        clock[active] += credit
        wall[active] += np.ceil(credit / N)
    return clock, wall, stages / runs


def standard_error(sample):
    return sample.std(ddof=1) / np.sqrt(sample.size)


def ks_scaled(sample, survival_law):
    """sqrt(M) times the largest distance between sampled and stated distribution."""
    t = np.sort(sample)
    i = np.arange(1, t.size + 1)
    upper = np.abs(1 - survival_law(t) - i / t.size).max()
    lower = np.abs(1 - survival_law(t - 1) - (i - 1) / t.size).max()
    return np.sqrt(t.size) * max(upper, lower)


def geometric(m):
    return theta**m


STAGES, RUNS = 1200, 800
good, good_exit = parallel_stage(dephase(ENTRY, STAGES * N, n_good).reshape(-1, N))
short, _ = parallel_stage(dephase(ENTRY, STAGES * N, n_short).reshape(-1, N))
common = dephase(LEFT, STAGES, n_good)
copied, _ = parallel_stage(np.repeat(common[:, None], N, axis=1))

# Acceptance limits: 4.5 standard errors, and 2.2 for the scaled distance (p ~ 1e-4)
ks_good = ks_scaled(good, geometric)
ks_short = ks_scaled(short, geometric)
ks_short_own = ks_scaled(short, lambda m: credited_survival(short_curve, N, m))
assert abs(good.mean() - true_mean) < 4.5 * standard_error(good)
assert ks_good < 2.2
assert abs(short.mean() - short_ratio * true_mean) < 4.5 * standard_error(short)
assert ks_short_own < 2.2 and ks_short > 3
assert abs(copied.mean() - copy_ratio_N * true_mean) < 4.5 * standard_error(copied)
overshoot = good_exit.astype(float) - SADDLE
assert abs(overshoot.mean() - overshoot_exact) < 4.5 * standard_error(overshoot)
time_exit_corr = np.corrcoef(good, overshoot)[0, 1]
assert abs(time_exit_corr) < 4.5 / np.sqrt(STAGES)

clock, wall, stages_per_run = parrep_switch(RUNS, copy_reference=False)
bad_clock, _, _ = parrep_switch(RUNS, copy_reference=True)
switch_sim, switch_err = clock.mean() * DT, standard_error(clock) * DT
bad_sim, bad_err = bad_clock.mean() * DT, standard_error(bad_clock) * DT
assert abs(switch_sim - switch_exact) < 4.5 * switch_err
assert bad_sim > switch_exact + 2 * bad_err
# the stage bias should carry over; 3 % allows for the serial parts of the run
assert abs(bad_sim / switch_exact - copy_ratio_N) < 4.5 * bad_err / switch_exact + 0.03

# ---------- size of neglected effects ----------
omega_b = np.sqrt(-curvature(SADDLE) * sc.e * 1e18 / MASS)
omega_0 = np.sqrt(curvature(LEFT) * sc.e * 1e18 / MASS)


def kramers_factor(friction):
    half = friction / (2 * omega_b)
    return np.sqrt(1 + half**2) - half


overdamped_factor = omega_b / FRICTION
quantum = 1 + (sc.hbar / (sc.k * TEMP))**2 * (omega_0**2 + omega_b**2) / 24
PERMITTIVITY, DISTANCE = 20.0, 1.0     # rough relative permittivity; nm
neighbour = CHARGE**2 * sc.e * 1e9 / (4 * np.pi * sc.epsilon_0
                                      * PERMITTIVITY * DISTANCE**2)

# ---------- output ----------
print(f"barrier before tilt {BARRIER} eV; well separation {2 * A:.2f} nm")
print(f"charge {CHARGE:.0f} e; field {FIELD} MV/cm; force {PUSH:.2f} eV/nm")
print(f"temperature {TEMP:.0f} K; kT {KT:.5f} eV; friction {FRICTION:.0e} 1/s")
print(f"ion mass {MASS / sc.atomic_mass:.0f} u; diffusion {D:.5f} nm^2/ps")
print(f"left min, saddle, right min {LEFT:.5f} {SADDLE:.5f} {RIGHT:.5f} nm")
barrier_left = potential(SADDLE) - potential(LEFT)
print(f"barrier from left {barrier_left:.4f} eV = {barrier_left / KT:.3f} kT")
print(f"time step {DT} ps; rms noise per step {SIGMA:.5f} nm; replicas {N}")
print(f"exit probability per step from QSD {1 - theta:.4e}")
print(f"mean exit time from QSD {true_mean:.0f} steps = {true_mean * DT:.2f} ps")
print(f"relaxation gap {gap:.5f} per step; gap time {DT / gap:.4f} ps")
print(f"ratio gap/lambda {gap / lam:.1f}; entry-point rho {rho:.3f}")
for n_rep, n_steps, exact_bias, formula_bias, ratio in bias_table:
    print(f"N={n_rep}: dephasing for 1 % bias {n_steps} steps = {n_steps * DT:.3f} ps")
    print(f"  bias exact {100 * exact_bias:.3f} %, first order {100 * formula_bias:.3f} %")
    print(f"  copied-start mean / true mean {ratio:.4f}")
print(f"good dephasing {n_good} steps = {n_good * DT:.3f} ps")
print(f"short dephasing {n_short} steps = {n_short * DT:.3f} ps")
print(f"decorrelation {n_corr} steps = {n_corr * DT:.3f} ps")
print(f"parallel stages sampled {STAGES}; full runs sampled {RUNS}")
print(f"good: mean {good.mean() * DT:.2f} +- {standard_error(good) * DT:.2f} ps")
print(f"good: std/mean {good.std() / good.mean():.3f}; scaled KS {ks_good:.3f}")
print(f"short: mean {short.mean() * DT:.2f} +- {standard_error(short) * DT:.2f} ps")
print(f"short: predicted {short_ratio * true_mean * DT:.2f} ps; ratio {short_ratio:.4f}")
print(f"short: scaled KS to geometric {ks_short:.2f}, to own law {ks_short_own:.2f}")
print(f"no dephasing at entry point: predicted mean {none_mean * DT:.4f} ps")
print(f"copied: mean {copied.mean() * DT:.2f} +- {standard_error(copied) * DT:.2f} ps")
print(f"copied: predicted {copy_ratio_N * true_mean * DT:.2f} ps")
print(f"overshoot sampled {overshoot.mean():.5f} nm, kernel {overshoot_exact:.5f} nm")
print(f"correlation of exit time and overshoot {time_exit_corr:.3f}")
print(f"switching, ParRep {switch_sim:.1f} +- {switch_err:.1f} ps")
print(f"switching, chain equation {switch_exact:.1f} ps; continuum {switch_cont:.1f} ps")
print(f"time-step error {100 * (switch_exact / switch_cont - 1):.2f} %")
print(f"switching, copied replicas {bad_sim:.1f} +- {bad_err:.1f} ps")
print(f"parallel stages per switch {stages_per_run:.3f}")
print(f"speedup, rejected starts not counted {clock.mean() / wall.mean():.1f}")
print(f"inertia: rate factor {kramers_factor(FRICTION) / overdamped_factor:.3f}")
print(f"friction 1e13 1/s: rate factor {kramers_factor(1e13) / overdamped_factor:.2f}")
print(f"leading quantum correction without friction: rate factor {quantum:.4f}")
print(f"850 K instead of 900 K: time factor {continuum_switch_time(850.0) / switch_cont:.3f}")
print(f"vacancy at {DISTANCE:.0f} nm, permittivity {PERMITTIVITY:.0f}: {neighbour:.3f} eV/nm")
aided = continuum_switch_time(push=PUSH + neighbour)
opposed = continuum_switch_time(push=PUSH - neighbour)
print(f"  time factor as uniform force: aiding {aided / switch_cont:.3f}, opposing {opposed / switch_cont:.3f}")
print(f"same field at 300 K: switching time {continuum_switch_time(300.0) * 1e-6:.3f} us")
print(f"zero field at 300 K: hop time {continuum_switch_time(300.0, 0.0) * 1e-6:.2f} us")
print("PASS")
```

Printed output:

```
barrier before tilt 0.5 eV; well separation 0.30 nm
charge 2 e; field 3.0 MV/cm; force 0.60 eV/nm
temperature 900 K; kT 0.07756 eV; friction 1e+14 1/s
ion mass 16 u; diffusion 0.00468 nm^2/ps
left min, saddle, right min -0.14650 -0.00676 0.15327 nm
barrier from left 0.4131 eV = 5.326 kT
time step 0.005 ps; rms noise per step 0.00684 nm; replicas 128
exit probability per step from QSD 4.6962e-05
mean exit time from QSD 21294 steps = 106.47 ps
relaxation gap 0.03242 per step; gap time 0.1542 ps
ratio gap/lambda 690.4; entry-point rho 0.252
N=16: dephasing for 1 % bias 185 steps = 0.925 ps
  bias exact -0.983 %, first order -0.977 %
  copied-start mean / true mean 1.0214
N=128: dephasing for 1 % bias 244 steps = 1.220 ps
  bias exact -0.993 %, first order -0.996 %
  copied-start mean / true mean 1.2820
N=1024: dephasing for 1 % bias 286 steps = 1.430 ps
  bias exact -0.969 %, first order -0.974 %
  copied-start mean / true mean 3.3453
good dephasing 266 steps = 1.330 ps
short dephasing 102 steps = 0.510 ps
decorrelation 121 steps = 0.605 ps
parallel stages sampled 1200; full runs sampled 800
good: mean 104.86 +- 3.02 ps
good: std/mean 0.996; scaled KS 0.614
short: mean 37.57 +- 2.14 ps
short: predicted 37.76 ps; ratio 0.3547
short: scaled KS to geometric 17.49, to own law 0.70
no dephasing at entry point: predicted mean 0.0328 ps
copied: mean 135.87 +- 3.14 ps
copied: predicted 136.50 ps
overshoot sampled 0.00386 nm, kernel 0.00397 nm
correlation of exit time and overshoot -0.005
switching, ParRep 198.4 +- 7.2 ps
switching, chain equation 191.6 ps; continuum 192.8 ps
time-step error -0.61 %
switching, copied replicas 250.6 +- 8.0 ps
parallel stages per switch 1.785
speedup, rejected starts not counted 34.7
inertia: rate factor 0.952
friction 1e13 1/s: rate factor 3.49
leading quantum correction without friction: rate factor 1.0046
850 K instead of 900 K: time factor 1.360
vacancy at 1 nm, permittivity 20: 0.288 eV/nm
  time factor as uniform force: aiding 0.619, opposing 1.652
same field at 300 K: switching time 7.665 us
zero field at 300 K: hop time 212.33 us
PASS
```
